# Equivalent noise temperature of a Schottky junction with series resistance

## Problem

An ideal Schottky junction carries a forward current $I=1$ mA in series with a resistor $R=10\ \Omega$. Junction and resistor are both at $T=300$ K. The junction obeys

$$I=I_s\left[\exp\left(\frac{qV}{kT}\right)-1\right],\qquad I\gg I_s,$$

where $V$ is the junction voltage, $q>0$ the elementary charge and $k$ Boltzmann's constant. Electrons cross the barrier independently. The bias supply is noiseless and holds the total current constant. The frequency is high enough for flicker noise to be negligible and low enough for the junction capacitance to be ignored.

1. Find the small-signal resistance $r$ of the junction.
2. Find the junction's noise voltage and its noise temperature, and show what happens at zero bias.
3. Find the temperature $T_{eq}$ at which a resistor $r+R$ would have the same noise as the pair.
4. Find how $T_{eq}$ depends on the current.
5. Estimate how far the result moves for a small GaAs mixer diode of contact diameter 10 µm, barrier 0.80 eV and doping $10^{17}$ cm$^{-3}$.

All spectral densities below are one-sided: the mean square of a fluctuation is the integral of its density over positive frequencies.

## Solution

### 1. The small-signal resistance

Noise is a small fluctuation about the bias point, so the resistance that matters is the slope of the characteristic. Differentiating the diode law gives

$$\frac{dI}{dV}=\frac{q}{kT}I_s\exp\left(\frac{qV}{kT}\right)=\frac{q(I+I_s)}{kT},$$

because $I_s\exp(qV/kT)=I+I_s$. Hence

$$r=\frac{dV}{dI}=\frac{kT}{q(I+I_s)}\simeq\frac{kT}{qI}.$$

At 300 K, $kT/q=25.852$ mV, so

$$r=\frac{25.852\ \text{mV}}{1\ \text{mA}}=25.852\ \Omega.$$

The dc ratio $V/I$ is a different quantity. For the ideal version of the diode in part 5 it is 636 Ω, and it does not enter the noise calculation.

### 2. The noise of the junction

**Shot noise.** Let $N$ electrons cross in a time $\tau$. Divide $\tau$ into many short slots, each with a small probability $p$ of a crossing. For $M$ independent slots the mean is $Mp$ and the variance is $Mp(1-p)$. As the slots shrink, $p\to0$ and the variance of $N$ becomes equal to its mean $\bar N=I\tau/q$. The current averaged over the window is $qN/\tau$, with variance

$$\frac{q^2\bar N}{\tau^2}=\frac{qI}{\tau}.$$

The same variance follows from the spectrum. Averaging over $\tau$ multiplies a component of frequency $f$ by $\sin(\pi f\tau)/(\pi f\tau)$. For a flat density $S_I$ the variance is therefore

$$S_I\int_0^\infty\frac{\sin^2(\pi f\tau)}{(\pi f\tau)^2}\,df
=\frac{S_I}{\pi\tau}\int_0^\infty\frac{\sin^2x}{x^2}\,dx
=\frac{S_I}{2\tau},$$

since the last integral is $\pi/2$. Equating the two variances gives

$$S_I=2qI.$$

Independence matters here. In a simulation of about a million crossings, independent arrivals gave a low-frequency density of $1.008$ times $2qI$, with a statistical error of about one percent. When the intervals between crossings were made more regular, with half the variance at the same mean, the ratio fell to 0.503.

**Both streams.** The net current is the difference between a forward stream $I+I_s$ and a reverse stream $I_s$. Their mean currents subtract, but their independent fluctuations add in mean square:

$$S_I=2q(I+I_s)+2qI_s=2q(I+2I_s).$$

**Conversion to voltage.** Let $i_n$ be the shot-noise current and $v$ the resulting voltage fluctuation. The supply holds the total current constant, so

$$\frac{v}{r}+i_n=0,\qquad v=-r\,i_n,\qquad S_{V,j}=r^2S_I.$$

The sign disappears on squaring.

**Resistor noise.** To define a noise temperature we need the noise of an ordinary resistor. Connect a resistor $R$ at temperature $T$ to a capacitor $C$. If the resistor has a flat voltage density $S_{V,R}$, the capacitor voltage has mean square

$$\int_0^\infty\frac{S_{V,R}\,df}{1+(2\pi fRC)^2}
=\frac{S_{V,R}}{2\pi RC}\cdot\frac{\pi}{2}
=\frac{S_{V,R}}{4RC}.$$

Classical equipartition requires $\tfrac12C\langle v^2\rangle=\tfrac12kT$, or $\langle v^2\rangle=kT/C$. Therefore

$$S_{V,R}=4kTR.$$

The classical form holds when $hf\ll kT$, where $h$ is Planck's constant.

**Junction noise temperature.** Define $T_j$ by $S_{V,j}=4kT_jr$. Then

$$T_j=\frac{r^2S_I}{4kr}=\frac{rS_I}{4k}
=\frac{1}{4k}\,\frac{kT}{q(I+I_s)}\,2q(I+2I_s)
=\frac{T}{2}\,\frac{I+2I_s}{I+I_s}.$$

At zero bias the fraction is 2 and $T_j=T$, as thermal equilibrium demands. For $I\gg I_s$ the fraction tends to 1 and

$$T_j=\frac{T}{2}=150\ \text{K}.$$

The factor of two has a simple origin. In this model the forward stream responds to the junction voltage, and so supplies the whole slope $dI/dV$. The reverse stream is independent of voltage: it adds noise but no conductance. At zero bias the streams are equal and each supplies half the noise. Under strong forward bias the reverse stream is negligible, so the noise per unit conductance is half its equilibrium value.

The junction has not cooled to 150 K. It is out of equilibrium, and $T_j$ describes its electrical noise, not the temperature of its lattice.

This can be checked without using a spectral density. Let a steady current charge a capacitor that discharges through single emission events, with a rate proportional to $\exp(qV/kT)$. By the integral used above, with $r$ in place of $R$, the expected voltage variance is $r^2S_I/(4rC)=kT_j/C$. A direct solution for the stationary probabilities, with $q^2/(CkT)=0.02$ and extrapolation to a smooth charging current, gave $T_j/T=0.5008$.

### 3. The pair in series

The fluctuations $v_j$ and $v_R$ arise from unrelated events. In

$$\langle(v_j+v_R)^2\rangle=\langle v_j^2\rangle+2\langle v_jv_R\rangle+\langle v_R^2\rangle$$

the middle term is therefore zero, and the spectral densities add. For the junction, $qIr=kT$ gives

$$2qIr^2=2(qIr)r=2kTr.$$

The total is

$$S_V=2kTr+4kTR.$$

The equivalent resistor must have the density $4kT_{eq}(r+R)$. Equating the two and dividing by $4k(r+R)$,

$$T_{eq}=\frac{2kTr+4kTR}{4k(r+R)}
=T\,\frac{r/2+R}{r+R}.$$

This is the mean of $T/2$ and $T$, weighted by the resistances $r$ and $R$. The numbers are

$$T_{eq}=\frac{25.852\times150+10\times300}{35.852}\ \text{K}
=\frac{6877.8}{35.852}\ \text{K}=191.84\ \text{K}.$$

Thus **$T_{eq}\simeq192$ K**.

The noise voltage gives a view of the same result in laboratory units. The two contributions are

$$2kTr=2.1416\times10^{-19}\ \text{V}^2/\text{Hz},\qquad
4kTR=1.6568\times10^{-19}\ \text{V}^2/\text{Hz}.$$

Their sum is $3.7983\times10^{-19}$ V²/Hz, whose square root is 0.616 nV/√Hz. The junction supplies 56% of the noise power density but 72% of the resistance. That is why the pair is quieter than a 300 K resistor of the same total value.

Adding the rms voltages instead would amount to assuming full correlation and would give 382 K. The unweighted mean of 150 K and 300 K is 225 K, which is correct only when $r=R$.

**Power in a load.** The equivalence also holds for the noise power delivered to a noiseless load $R_L$ that leaves the dc bias unchanged. Write $R_t=r+R$. The load receives the fraction $R_L/(R_t+R_L)$ of the open-circuit noise voltage, so its power per unit bandwidth is

$$P=\frac{S_V}{R_L}\left(\frac{R_L}{R_t+R_L}\right)^2
=4kT_{eq}\frac{R_tR_L}{(R_t+R_L)^2}.$$

For $R_L=R_t$ this becomes $P=kT_{eq}$. A nodal calculation with separate junction and resistor sources gave a matched-load power corresponding to 191.84 K.

If the matched load is itself at 300 K, it sends $k\times300$ K per unit bandwidth to the pair and receives $kT_{eq}$. The net noise power flows from the load to the pair. This does not conflict with thermodynamics, because the pair is driven by a dc supply and is not in equilibrium.

### 4. Dependence on current

Define the ratio of the resistor's dc voltage to the thermal voltage,

$$a=\frac{qIR}{kT}=\frac{R}{r}.$$

Dividing the numerator and denominator of $T_{eq}$ by $r$ gives

$$\frac{T_{eq}}{T}=\frac{1/2+a}{1+a}
=\frac{(1+a)-1/2}{1+a}
=1-\frac{1}{2(1+a)}.$$

This increases with $a$, since its derivative is $1/[2(1+a)^2]>0$. At fixed $T$ and $R$ there are three useful cases:

- For $I_s\ll I\ll kT/(qR)$, $a$ is small and $T_{eq}\to T/2$. At 0.1 mA the value is 155.6 K.
- For $a=1$, the resistances are equal and $T_{eq}=3T/4=225$ K. This occurs at $I=25.852\ \text{mV}/10\ \Omega\simeq2.59$ mA.
- For $a\gg1$, the resistor dominates and $T_{eq}\to T$. This limit needs currents well above 2.59 mA: at 3 mA, where $a=1.16$, the value is still only 230.6 K.

A rising noise temperature does not mean a rising noise voltage. With $r=kT/(qI)$,

$$S_V=\frac{2(kT)^2}{qI}+4kTR,$$

which falls as the current increases. The temperature rises because the total resistance falls faster than the noise density.

At currents comparable with $I_s$, the reverse stream must be restored. Then $T_j$ returns to $T$ at zero bias, and so does $T_{eq}$. The limit $T/2$ therefore belongs to a range of small forward currents, not to zero current.

### 5. A small GaAs mixer diode

The stated diameter, barrier and doping are rough values for a small GaAs mixer diode. The electron mass is taken as 0.067 of the free mass and the relative permittivity as 12.9. Ideal thermionic emission then gives $I_s=2.07\times10^{-14}$ A, so neglecting $I_s$ beside 1 mA is justified. The current density is about 1300 A/cm². With flicker noise negligible, the largest of the corrections estimated below comes from an ideality factor above one.

**Effect of the ideality factor.** Suppose that near the bias point $I\propto\exp[qV/(nkT)]$, while crossings remain independent. Then

$$r_n=\frac{nkT}{qI}=nr,\qquad
T_j=\frac{2qI\,r_n}{4k}=\frac{nT}{2},$$

and

$$T_{eq}=T\,\frac{n^2r/2+R}{nr+R}.$$

**Image force.** Let an electron be at distance $x$ from the metal, in a field of magnitude $F$. Relative to the unlowered barrier, its energy is

$$-\frac{q^2}{16\pi\varepsilon x}-qFx,$$

where $\varepsilon$ is the permittivity. At the maximum the two terms are equal, and the barrier is lowered by $q\Delta$, with

$$\Delta=2\sqrt{\frac{qF}{16\pi\varepsilon}}=\sqrt{\frac{qF}{4\pi\varepsilon}}.$$

In a uniformly doped depletion layer, $F=\sqrt{2qN_d(V_b-kT/q)/\varepsilon}$. Here $N_d$ is the doping, $V_b$ is the remaining band bending in volts, and $kT/q$ corrects for the mobile electrons at the layer's edge. Thus $\Delta\propto(V_b-kT/q)^{1/4}$. Forward bias reduces $V_b$ volt for volt, so

$$\frac{d\Delta}{dV}=-\frac{\Delta}{4(V_b-kT/q)}.$$

The current varies as $\exp[q(V+\Delta)/kT]$, and therefore

$$\frac1n=1+\frac{d\Delta}{dV}
=1-\frac{\Delta}{4(V_b-kT/q)}.$$

To find $V_b$, note that the Fermi level in the bulk lies $(kT/q)\ln(N_c/N_d)=0.038$ V below the band edge. Here $N_c=2(2\pi m^*kT/h^2)^{3/2}=4.4\times10^{17}$ cm$^{-3}$ is the effective density of states, with $m^*$ the electron mass in the semiconductor. Hence $V_b=0.80\ \text{V}-0.038\ \text{V}-V$. At 1 mA the lowered barrier reduces the junction voltage from 0.636 V to 0.610 V, so $V_b=0.152$ V and $\Delta=25.8$ mV. The fraction is $25.8/(4\times126)=0.051$, which gives $n=1.054$. This raises $T_{eq}$ by 4.4 K.

**Tunnelling.** Some electrons cross just below the barrier top. Take a parabolic barrier of height $B=qV_b$, and let $\eta B$ be the electron energy above the band edge in the bulk. The semiclassical tunnelling exponent is

$$\frac{B}{E_{00}}\left[\sqrt{1-\eta}-\eta\,\operatorname{arcosh}\frac{1}{\sqrt\eta}\right],
\qquad E_{00}=\frac{q\hbar}{2}\sqrt{\frac{N_d}{m^*\varepsilon}},$$

where $m^*$ is the electron mass in the semiconductor. It follows by integrating $2\sqrt{2m^*(U-\eta B)}/\hbar$ across the forbidden part of $U=B(1-x/W)^2$, with depletion width $W=\sqrt{2\varepsilon B/(q^2N_d)}$.

The thermal population adds $\eta B/kT$ to the exponent. The derivative of the bracket with respect to $\eta$ is $-\operatorname{arcosh}(1/\sqrt\eta)$, so the total is smallest when

$$\operatorname{arcosh}\frac1{\sqrt\eta}=\frac{E_{00}}{kT}\equiv y,
\qquad \eta=\frac1{\cosh^2y}.$$

Since $\eta B/kT=\eta By/E_{00}$, this term cancels the second term of the bracket. What remains is $(B/E_{00})\tanh y$. Because $B$ falls by $q\,dV$, the current varies as $\exp[qV\tanh y/E_{00}]$, apart from its prefactor. Neglecting the bias dependence of the prefactor gives

$$n=\frac{E_{00}}{kT}\coth\frac{E_{00}}{kT}.$$

Here $E_{00}=6.32$ meV and $n=1.020$, which would raise $T_{eq}$ by 1.6 K. Multiplying the two ideality factors gives $T_{eq}=198$ K.

This simple estimate is too low. The most favourable energy lies only about 9 meV below the barrier top, less than $kT$, so the exponent alone does not fix the slope of the current. Image force and tunnelling also alter the same thin region of the barrier, and electrons just above the top are partly reflected. Solving the one-dimensional wave equation for the barrier with its image force, and averaging the transmission over the thermal energies, gives $n$ between about 1.12 and 1.14 and $T_{eq}$ between about 202 and 204 K for the same parameters. The spread comes from the assumed band profile and from how the metal is described.

**Smaller effects.** Take $R$ to be the resistance of the semiconductor in series with the junction, so that both warm together. For a disc contact of diameter $D$ on a thick substrate of thermal conductivity $\kappa$, the spreading thermal resistance is $1/(2\kappa D)$. With a rough $\kappa$ of 46 W/(m K) this is about 1100 K/W. The junction and resistor dissipate about 0.62 mW, so the heating is about 0.7 K and $T_{eq}$ rises by about 0.4 K.

At 1 GHz the junction capacitance of 0.212 pF changes $T_{eq}$ by 0.04 K. An assumed flicker corner of 1 MHz adds 0.11 K at that frequency. The corner is the frequency at which flicker noise equals shot noise; there the junction noise is doubled and $T_j=nT$. The pair then appears to be at 300 K for the ideal junction, and at about 330 K for $n=1.13$. A measurement at or below the corner would therefore miss the reduction. Fermi occupation at the barrier top, estimated for emission over the barrier without tunnelling, and carrier heating in the series region each shift $T_{eq}$ by less than 0.02 K in these estimates. None of the treatments above includes scattering inside the depletion layer, which limits the supply of electrons to the barrier top. A drift-diffusion estimate with a mobility of 0.3 to 0.45 m²/(V s) raises $n$ by a further 0.01 to 0.02 and $T_{eq}$ by about 1 K. This figure is rough, because the mean free path is comparable to the layer width.

The 192 K result thus belongs to the ideal junction. For this diode the simple formulas give a correction of about 6 K upward, and the wave treatment of the barrier about 10 to 12 K. In both cases it comes mainly from an ideality factor above one. The simple formulas use the depletion approximation, which needs a band bending much larger than $kT/q$. Here the bending is only about $6kT/q$, and the approximation becomes less reliable as the current rises. The values from the simple formulas are in the numerical output.

## Numbers as computed

```
Temperature: 300 K
Forward current: 1.0 mA
Series resistance: 10.0 ohm
Thermal voltage kT/q: 25.852 mV
Junction resistance r: 25.852 ohm
Total small-signal resistance: 35.852 ohm
Shot-noise current density: 17.90 pA/sqrt(Hz)
Junction noise power density: 2.1416e-19 V^2/Hz
Resistor noise power density: 1.6568e-19 V^2/Hz
Total noise power density: 3.7983e-19 V^2/Hz
Total noise voltage: 0.6163 nV/sqrt(Hz)
Junction noise temperature: 150.00 K
EQUIVALENT NOISE TEMPERATURE: 191.84 K
Same, from matched-load power: 191.84 K
Unweighted mean (wrong): 225.0 K
Adding rms voltages (wrong): 382.1 K
Ideal T_eq at 0.1 mA: 155.6 K
Ideal T_eq at 3 mA: 230.6 K
Simulated noise/2qI, independent: 1.008
Simulated noise/2qI, more regular: 0.503
Master-equation junction T_j/T: 0.5008
Zero-bias junction noise temperature: 300.00 K
Contact diameter: 10 um
Barrier height: 0.80 eV
Doping: 1.0e+17 cm^-3
Saturation current: 2.07e-14 A
Current density: 1273 A/cm2
Ideal junction voltage: 0.636 V
Dc ratio V/I of ideal junction: 636 ohm
Junction voltage with image force: 0.610 V
Remaining band bending: 0.152 V
Image-force lowering: 25.8 meV
Ideality from image force: 1.0539
T_eq shift, image force: +4.35 K
Tunnelling energy E00: 6.32 meV
Ideality from tunnelling estimate: 1.0198
T_eq shift, tunnelling: +1.57 K
T_eq with image force and tunnelling: 197.9 K
Spreading thermal resistance: 1087 K/W
Self-heating: 0.67 K
T_eq shift, self-heating: +0.36 K
Junction capacitance: 0.212 pF
Junction RC corner: 29.1 GHz
Measuring frequency: 1.0 GHz
T_eq shift, capacitance: +0.036 K
Assumed flicker corner: 1.0 MHz
T_eq shift, flicker noise: +0.108 K
Occupation at barrier top: 1.76e-03
T_eq shift, Fermi occupation: -0.0133 K
Field in series region: 17.7 V/cm
Carrier heating there: 0.0109 K
T_eq shift, carrier heating: +0.0030 K
```
